# A failing check and its repair

Subject: Drude mobility from an effective mass and a momentum lifetime.

```python
"""
Result under test: the low-field Drude mobility is mu = e*tau/m.
For m = 0.26 electron masses and tau = 0.1 ps it is about 680 cm^2/(V s).

e    elementary charge (the electron carries -e)
m    effective mass of an isotropic parabolic band
tau  lifetime of the mean momentum, independent of energy
mu   mobility, defined by drift velocity = -mu * field
"""
import numpy as np
from scipy.constants import e, m_e, k
from scipy.integrate import quad, solve_ivp

mass_ratio = 0.26
tau = 0.1e-12          # s
field = 1.0e5          # V/m, equal to 1 kV/cm
temperature = 300.0    # K
to_cm2 = 1.0e4         # cm^2 per m^2

mass = mass_ratio * m_e
acceleration = -e * field / mass
mobility = e * tau / mass
mobility_free_mass = e * tau / m_e

# Numerical solution of the momentum balance, starting from rest.
solution = solve_ivp(
    lambda t, v: (-e * field - mass * v / tau) / mass,
    (0.0, 25 * tau), [0.0], t_eval=[tau, 25 * tau],
    rtol=1e-9, atol=1e-6)
assert solution.success
mobility_at_tau, mobility_steady = -solution.y[0] / field
rise_fraction = mobility_at_tau / mobility_steady
assert abs(mobility_steady / mobility - 1) < 1e-6
assert abs(rise_fraction - (1 - np.exp(-1))) < 1e-6
assert abs(mobility_steady * to_cm2 - 680) < 5   # rounds to 680

# Drift as mean displacement over mean duration of free flights,
# each flight starting with zero mean velocity; x = time / tau.
mean_path = quad(lambda x: 0.5 * acceleration * (x * tau)**2
                 * np.exp(-x), 0, np.inf)[0]
mean_time = quad(lambda x: x * tau * np.exp(-x), 0, np.inf)[0]
mobility_random_flights = -mean_path / mean_time / field
assert abs(mobility_random_flights / mobility - 1) < 1e-7

# Flights that all last exactly tau: average the velocity over one.
mean_velocity_equal = quad(lambda x: acceleration * x * tau, 0, 1)[0]
mobility_equal_flights = -mean_velocity_equal / field
assert abs(mobility_equal_flights / mobility - 0.5) < 1e-9

# Collisions that favour forward angles: density (1 + cos)/2 in cos.
mean_cosine = quad(lambda c: c * (1 + c) / 2, -1, 1)[0]
collision_rate = 1 / (tau * (1 - mean_cosine))
collision_time = 1 / collision_rate
mobility_wrong_time = e * collision_time / mass


def simulate(duration, number, rng):
    """Follow electrons through single elastic collisions from rest.

    Returns the mobility at the end and its standard error (SI).
    Only the speed components along and across the field are needed,
    because the azimuth of each collision is uniform.
    """
    along = np.zeros(number)
    across = np.zeros(number)
    remaining = np.full(number, duration)
    active = np.arange(number)
    while active.size:
        flight = rng.exponential(collision_time, active.size)
        collides = flight < remaining[active]
        step = np.minimum(flight, remaining[active])
        along[active] += acceleration * step
        remaining[active] -= step
        active = active[collides]
        speed = np.hypot(along[active], across[active])
        old_cos = along[active] / speed
        old_sin = across[active] / speed
        turn_cos = 2 * np.sqrt(rng.random(active.size)) - 1
        turn_sin = np.sqrt(1 - turn_cos**2)
        azimuth = 2 * np.pi * rng.random(active.size)
        new_cos = (turn_cos * old_cos
                   + turn_sin * old_sin * np.cos(azimuth))
        new_cos = np.clip(new_cos, -1, 1)
        along[active] = speed * new_cos
        across[active] = speed * np.sqrt(1 - new_cos**2)
    samples = -along / field
    return samples.mean(), samples.std(ddof=1) / np.sqrt(number)


generator = np.random.default_rng(12345)
electrons = 300000
early, early_error = simulate(tau, electrons, generator)
late, late_error = simulate(8 * tau, electrons, generator)
# Five standard errors allow for the statistical noise.
assert abs(early - mobility * (1 - np.exp(-1))) < 5 * early_error
assert abs(late - mobility * (1 - np.exp(-8))) < 5 * late_error
assert late_error < 0.01 * mobility
# The collision time in place of tau is clearly ruled out.
assert abs(late - mobility_wrong_time) > 20 * late_error

# Thermal speed, checked against the Maxwell distribution.
rms_speed = np.sqrt(3 * k * temperature / mass)
unit_speed = np.sqrt(2 * k * temperature / mass)
norm = quad(lambda x: x**2 * np.exp(-x**2), 0, np.inf)[0]
second = quad(lambda x: x**4 * np.exp(-x**2), 0, np.inf)[0]
assert abs(unit_speed * np.sqrt(second / norm) / rms_speed - 1) < 1e-7
drift_speed = mobility * field
assert drift_speed < 0.1 * rms_speed

mobility_light = e * tau / (0.255 * m_e)
mobility_heavy = e * tau / (0.265 * m_e)


def show(label, value, unit, digits):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


unit_mu = "cm^2/(V s)"
print(f"elementary charge: {e:.4e} C")
print(f"electron mass: {m_e:.4e} kg")
show("mass ratio", mass_ratio, "", 2)
print(f"effective mass: {mass:.4e} kg")
show("momentum lifetime", tau * 1e12, "ps", 1)
show("mobility for free-electron mass", mobility_free_mass * to_cm2,
     unit_mu, 1)
show("Drude mobility, SI", mobility, "m^2/(V s)", 5)
show("Drude mobility", mobility * to_cm2, unit_mu, 1)
show("mobility from equation of motion", mobility_steady * to_cm2,
     unit_mu, 1)
show("fraction of final drift after one lifetime", rise_fraction, "", 3)
show("mobility from random flights", mobility_random_flights * to_cm2,
     unit_mu, 1)
show("mobility if all flights were equal",
     mobility_equal_flights * to_cm2, unit_mu, 1)
show("mean cosine of forward-favouring collisions", mean_cosine, "", 4)
show("mean time between these collisions", collision_time * 1e12,
     "ps", 4)
show("wrong mobility from that collision time",
     mobility_wrong_time * to_cm2, unit_mu, 1)
print(f"simulated electrons: {electrons}")
show("simulated mobility after 1 lifetime", early * to_cm2, unit_mu, 1)
show("its standard error", early_error * to_cm2, unit_mu, 1)
show("simulated mobility after 8 lifetimes", late * to_cm2, unit_mu, 1)
show("its standard error", late_error * to_cm2, unit_mu, 1)
show("electric field", field * 1e-5, "kV/cm", 1)
show("drift speed", drift_speed * 1e-3, "km/s", 2)
show("temperature", temperature, "K", 0)
show("thermal rms speed", rms_speed * 1e-3, "km/s", 1)
show("drift speed / thermal rms speed", drift_speed / rms_speed, "", 3)
show("rms speed times momentum lifetime", rms_speed * tau * 1e9,
     "nm", 1)
show("mobility for mass ratio 0.255", mobility_light * to_cm2,
     unit_mu, 1)
show("mobility for mass ratio 0.265", mobility_heavy * to_cm2,
     unit_mu, 1)
print("no test failed")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 43, in <module>
    assert abs(mobility_random_flights / mobility - 1) < 1e-7
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The fault was in the program, not in the physics. The flight averages were integrated in SI units, where the mean flight time is about 1e-13 s, far below the integrator's default absolute error limit of about 1.5e-8, so it stopped at a crude first estimate. The integration variable was already the dimensionless time t/τ, but the integrands still carried the SI factors. These factors are now taken out of the integrands and multiplied in afterwards, which leaves integrals of order one. The integral for equal flights is rewritten in the same way. The tested quantity and all assertions, with their tolerances, are unchanged.

Diff:

```diff
@@ -37,12 +37,15 @@
 # Drift as mean displacement over mean duration of free flights,
 # each flight starting with zero mean velocity; x = time / tau.
-mean_path = quad(lambda x: 0.5 * acceleration * (x * tau)**2
-                 * np.exp(-x), 0, np.inf)[0]
-mean_time = quad(lambda x: x * tau * np.exp(-x), 0, np.inf)[0]
+# The integrals are dimensionless and of order one, so that the
+# absolute error limit of the integrator is meaningful.
+path_integral = quad(lambda x: 0.5 * x**2 * np.exp(-x), 0, np.inf)[0]
+time_integral = quad(lambda x: x * np.exp(-x), 0, np.inf)[0]
+mean_path = acceleration * tau**2 * path_integral
+mean_time = tau * time_integral
 mobility_random_flights = -mean_path / mean_time / field
 assert abs(mobility_random_flights / mobility - 1) < 1e-7
 
 # Flights that all last exactly tau: average the velocity over one.
-mean_velocity_equal = quad(lambda x: acceleration * x * tau, 0, 1)[0]
+mean_velocity_equal = acceleration * tau * quad(lambda x: x, 0, 1)[0]
 mobility_equal_flights = -mean_velocity_equal / field
 assert abs(mobility_equal_flights / mobility - 0.5) < 1e-9
```

Output now:

```
elementary charge: 1.6022e-19 C
electron mass: 9.1094e-31 kg
mass ratio: 0.26
effective mass: 2.3684e-31 kg
momentum lifetime: 0.1 ps
mobility for free-electron mass: 175.9 cm^2/(V s)
Drude mobility, SI: 0.06765 m^2/(V s)
Drude mobility: 676.5 cm^2/(V s)
mobility from equation of motion: 676.5 cm^2/(V s)
fraction of final drift after one lifetime: 0.632
mobility from random flights: 676.5 cm^2/(V s)
mobility if all flights were equal: 338.2 cm^2/(V s)
mean cosine of forward-favouring collisions: 0.3333
mean time between these collisions: 0.0667 ps
wrong mobility from that collision time: 451.0 cm^2/(V s)
simulated electrons: 300000
simulated mobility after 1 lifetime: 427.4 cm^2/(V s)
its standard error: 0.5 cm^2/(V s)
simulated mobility after 8 lifetimes: 677.7 cm^2/(V s)
its standard error: 2.6 cm^2/(V s)
electric field: 1.0 kV/cm
drift speed: 6.76 km/s
temperature: 300 K
thermal rms speed: 229.1 km/s
drift speed / thermal rms speed: 0.030
rms speed times momentum lifetime: 22.9 nm
mobility for mass ratio 0.255: 689.7 cm^2/(V s)
mobility for mass ratio 0.265: 663.7 cm^2/(V s)
no test failed
```
